\section*{Early voltage from channel-length modulation with velocity saturation}

\subsection*{The question and my conventions}

I want the Early voltage of a thick-oxide 3.3\,V input-output nMOSFET with channel length $L=350$\,nm, when the drain acts on the current through the length of the velocity-saturated section. I refer all voltages to the source and define
\begin{equation}
V_A=\frac{I_d}{g_{ds}},\qquad g_{ds}=\left(\frac{\partial I_d}{\partial V_d}\right)_{V_g}.
\label{def}
\end{equation}
With this convention $V_A$ is the local ratio of current to output conductance, with no drain voltage subtracted.

The coordinate $x$ runs from the source at $0$ to the drain at $L$. The channel potential is $V(x)$, and $E=dV/dx$ is the magnitude of the lateral field. The gate overdrive is $V_{gt}$, the body factor is $m>1$, the oxide capacitance per area is $C$, and the width is $W$. I hold $V_{gt}$ fixed when $V_d$ changes, so barrier lowering by the drain is outside the model. I also leave out impact ionisation, series resistance and diffusion current.

For the electrons I take the piecewise velocity law
\begin{equation}
v=\frac{\mu E}{1+E/E_s}\quad(E<E_s),\qquad v=v_s=\frac{\mu E_s}{2}\quad(E\ge E_s),
\label{vel}
\end{equation}
with constant $\mu$ and $E_s$. The two branches meet at $E=E_s$. Here $E_s$ is the saturation field $E_{\mathrm{sat}}$.

The channel has two sections. From $0$ to $L_c$ the field is below $E_s$, and I use the gradual-channel charge. From $L_c$ to $L$ the electrons move at $v_s$. The saturated section has length $\Delta L=L-L_c$. I write $V_s=V(L_c)$ for the potential where it begins and $E_m=E(L)$ for the field at the drain. I require $V$ and $E$ to be continuous at $L_c$.

\subsection*{Field equation in the saturated section}

I apply Gauss's law to a slice of silicon of depth $d$ below the oxide. The lateral field is taken as uniform over this depth, and no flux leaves through the lower face. Let $Q_n$ and $Q_b$ be the magnitudes of the mobile and bulk charge per area. The oxide supplies the flux $C(V_{g0}-V)$, where $V_{g0}$ is the gate voltage less the flat-band voltage and the surface potential at the source. The balance is
\begin{equation}
\varepsilon_s d\,\frac{dE}{dx}=Q_n+Q_b-C(V_{g0}-V).
\label{gauss}
\end{equation}
I linearise the bulk charge as $Q_b=Q_{b0}+(m-1)CV$ and set $V_{gt}=V_{g0}-Q_{b0}/C$. Then
\begin{equation}
\varepsilon_s d\,\frac{dE}{dx}=Q_n-C(V_{gt}-mV).
\label{gauss2}
\end{equation}
In the gradual section the left side is dropped, which gives $Q_n=C(V_{gt}-mV)$. In the saturated section the velocity is constant, so current continuity makes $Q_n=I_d/(Wv_s)$ constant too. I match this charge to the gradual charge at $L_c$:
\begin{equation}
I_d=WCv_s\,u_s,\qquad u_s=V_{gt}-mV_s.
\label{match}
\end{equation}
Inserting this constant $Q_n$ in \eqref{gauss2} gives
\begin{equation}
\ell^2\frac{d^2V}{dx^2}=V-V_s,\qquad
\ell^2=\frac{\varepsilon_s\,d\,t_{ox}}{m\,\varepsilon_{ox}},
\label{q2d}
\end{equation}
where I used $C=\varepsilon_{ox}/t_{ox}$. Both routes start from \eqref{vel}, \eqref{match} and \eqref{q2d}. They differ in how they reach the conductance.

\subsection*{Route 1: a family of steady states}

Here I find the current as a function of $L_c$, find the drain voltage as a function of $\Delta L$, and differentiate.

In the gradual section $I_d=WC(V_{gt}-mV)\,\mu E/(1+E/E_s)$. I multiply by $1+E/E_s$ and integrate from $0$ to $L_c$. Since $E\,dx=dV$,
\begin{equation}
I_d\left(L_c+\frac{V_s}{E_s}\right)=WC\mu\left(V_{gt}V_s-\frac{mV_s^2}{2}\right).
\label{gca}
\end{equation}
I replace $I_d$ by \eqref{match} with $v_s=\mu E_s/2$, and multiply by $2/(WC\mu)$:
\begin{equation}
(V_{gt}-mV_s)(E_sL_c+V_s)=2V_{gt}V_s-mV_s^2.
\label{cond}
\end{equation}
The terms in $V_s^2$ cancel, and what remains is linear in $V_s$:
\begin{equation}
V_s(L_c)=\frac{V_{gt}E_sL_c}{G},\qquad G=V_{gt}+mE_sL_c.
\label{vs}
\end{equation}
It follows that $u_s=V_{gt}^2/G$, and
\begin{equation}
I_d=\frac{WCv_sV_{gt}^2}{V_{gt}+mE_s(L-\Delta L)}.
\label{idsat}
\end{equation}
The current rises as the saturated section grows, because $G$ falls. At fixed $L$ and $V_{gt}$ the logarithmic derivative is
\begin{equation}
\frac{1}{I_d}\frac{dI_d}{d\Delta L}=\frac{mE_s}{G}.
\label{dlog}
\end{equation}

Next I need $d\Delta L/dV_d$. I multiply \eqref{q2d} by $dV/dx$ and integrate from $L_c$, where $V=V_s$ and $E=E_s$:
\begin{equation}
E^2=E_s^2+\frac{(V-V_s)^2}{\ell^2}.
\label{first}
\end{equation}
With $\varphi=V_d-V_s$ the length of the section is
\begin{equation}
\Delta L=\int_0^{\varphi}\frac{dy}{\sqrt{E_s^2+y^2/\ell^2}}
=\ell\,\sinh^{-1}\!\frac{\varphi}{\ell E_s}.
\label{dl}
\end{equation}
The derivative with respect to the upper limit is the integrand at the drain, so
\begin{equation}
\frac{d\Delta L}{d\varphi}=\frac{1}{E_m}.
\label{oneover}
\end{equation}
This is a derivative with respect to $V_d-V_s$. To obtain the derivative with respect to $V_d$ I have to include the motion of $V_s$. From \eqref{vs},
\begin{equation}
\frac{dV_s}{dL_c}=\frac{E_sV_{gt}^2}{G^2}.
\label{dvs}
\end{equation}
Since $dL_c=-d\Delta L$, the potential $V_s$ falls when $\Delta L$ grows. Writing $V_d=V_s+\varphi$ and differentiating,
\begin{equation}
\frac{dV_d}{d\Delta L}=E_m-\frac{E_sV_{gt}^2}{G^2}.
\label{dvd}
\end{equation}
The right side is positive for $L_c>0$, because then $E_m\ge E_s$ and $G>V_{gt}$. Thus $\Delta L$ increases with $V_d$.

Dividing \eqref{dvd} by \eqref{dlog} gives $I_d\,dV_d/dI_d$:
\begin{equation}
V_A=\frac{G}{mE_s}\left(E_m-\frac{E_sV_{gt}^2}{G^2}\right)
=\left(L-\Delta L+\frac{V_{gt}}{mE_s}\right)E_m-\frac{u_s}{m}.
\label{main}
\end{equation}

\subsection*{Route 2: linear response about one steady state}

Now I do not differentiate a current formula. I fix one steady state, raise the current by a small $\delta I$, and follow the change of potential $w(x)=\delta V(x)$ at fixed $x$ from source to drain. The ratio I need is $V_A=w(L)/i$, with $i=\delta I/I_d$.

\emph{Gradual section.} Put $u=V_{gt}-mV$. The current is proportional to $u\,v(E)$, and \eqref{vel} gives $d\ln v/dE=1/[E(1+E/E_s)]$. To first order,
\begin{equation}
i=-\frac{m w}{u}+\frac{1}{E(1+E/E_s)}\frac{dw}{dx}.
\label{lin1}
\end{equation}
I use the unperturbed potential $V$ as the independent variable, so $dw/dx=E\,dw/dV$. I also need $1+E/E_s$ in terms of $u$. The steady current fixes the product $uE/(1+E/E_s)$, and at the end of the section this product equals $u_sE_s/2$. Hence
\begin{equation}
\frac{1}{1+E/E_s}=1-\frac{E/E_s}{1+E/E_s}=\frac{u-a}{u},\qquad a=\frac{u_s}{2}.
\label{fac}
\end{equation}
Equation \eqref{lin1}, multiplied by $u$, becomes
\begin{equation}
(u-a)\frac{dw}{dV}-mw=i\,u.
\label{lin2}
\end{equation}
Since $du/dV=-m$, the left side is the derivative of $(u-a)w$. The source potential is fixed, so $w=0$ at $V=0$, and
\begin{equation}
w=i\,\frac{V_{gt}V-mV^2/2}{u-a}.
\label{wgrad}
\end{equation}
At the end of the section $u-a=u_s/2$. With $V_s=(V_{gt}-u_s)/m$ I find
\begin{equation}
w_s=\frac{2i}{u_s}\left(V_{gt}V_s-\frac{mV_s^2}{2}\right)
=\frac{i}{m}\left(\frac{V_{gt}^2}{u_s}-u_s\right).
\label{ws}
\end{equation}

\emph{The moving boundary.} The point where $E=E_s$ shifts by some $\delta x$. Continuity of potential at the shifted point, together with continuity of the unperturbed field, makes $w$ continuous at $L_c$ to first order. On the saturated side the field at the shifted point is
\begin{equation}
E_s+\left.\frac{dE}{dx}\right|_{L_c^+}\delta x+\left.\frac{dw}{dx}\right|_{L_c^+}=E_s.
\label{bc}
\end{equation}
By \eqref{q2d} $dE/dx$ vanishes at $L_c^+$, where $V=V_s$. Therefore $dw/dx=0$ there, and I do not need $\delta x$.

\emph{Saturated section.} The larger current needs more mobile charge, and \eqref{match} gives $\delta V_s=-i\,u_s/m$ for the constant in \eqref{q2d}. The linearised equation is
\begin{equation}
\ell^2\frac{d^2w}{dx^2}=w-\delta V_s.
\label{lin3}
\end{equation}
With the starting values $w_s$ and zero slope, its solution is
\begin{equation}
w(x)=\delta V_s+(w_s-\delta V_s)\cosh\frac{x-L_c}{\ell}.
\label{wsat}
\end{equation}
The unperturbed field solves \eqref{q2d} with value $E_s$ and zero slope at $L_c$, so $E=E_s\cosh[(x-L_c)/\ell]$, and the hyperbolic cosine at the drain equals $E_m/E_s$. From \eqref{ws}, $w_s-\delta V_s=iV_{gt}^2/(mu_s)$. Hence
\begin{equation}
V_A=\frac{w(L)}{i}=\frac{V_{gt}^2}{mu_s}\frac{E_m}{E_s}-\frac{u_s}{m}.
\label{resp}
\end{equation}

\emph{Return to lengths.} This form contains the steady-state charge through $u_s$. To replace it by a length I sum the distance $dV/E$ along the gradual section. Equation \eqref{fac} gives $1/E=2u/(u_sE_s)-1/E_s$, and
\begin{equation}
L_c=\int_0^{V_s}\left(\frac{2u}{u_sE_s}-\frac{1}{E_s}\right)dV
=\frac{1}{mE_s}\left(\frac{V_{gt}^2}{u_s}-V_{gt}\right).
\label{len}
\end{equation}
So $V_{gt}^2/(mu_sE_s)=L_c+V_{gt}/(mE_s)$. With $L_c=L-\Delta L$, \eqref{resp} becomes \eqref{main}. The two routes agree, including the term $-u_s/m$.

\subsection*{The linear form}

The ratio of the second term of \eqref{main} to the first is $(u_s/V_{gt})^2E_s/E_m$, which is below $E_s/E_m$ because $u_s<V_{gt}$. When $E_m\gg E_s$ I drop the second term:
\begin{equation}
V_A\simeq\frac{V_{gt}+mE_s(L-\Delta L)}{mE_s}\,E_m.
\label{mid}
\end{equation}

Next I let $\ell\to0$ at fixed $L$, $V_{gt}$, $m$, $E_s$ and $V_d>V_{dsat}$, where $V_{dsat}=V_s(L)$ is \eqref{vs} at full length. Since $\varphi<V_d$, \eqref{dl} bounds $\Delta L$ by $\ell\sinh^{-1}[V_d/(\ell E_s)]$, which tends to zero. Then $V_s\to V_{dsat}$, and \eqref{first} gives $\ell E_m\to V_d-V_{dsat}$. The leading form is
\begin{equation}
V_A\simeq\left(L+\frac{V_{gt}}{mE_s}\right)\frac{V_d-V_{dsat}}{\ell}.
\label{lead}
\end{equation}
In this limit the Early voltage rises linearly with $V_d-V_{dsat}$. Velocity saturation adds the length $V_{gt}/(mE_s)$ to $L$. At fixed $d$, $m$ and permittivities, \eqref{q2d} gives $\ell\propto t_{ox}^{1/2}$, so a thicker oxide lowers \eqref{lead} as $t_{ox}^{-1/2}$.

\subsection*{Numbers for a model input-output device}

I set the overdrive to $V_{gt}=1$\,V. The other parameters are assumed and define a model device: $m=1.2$, $t_{ox}=7$\,nm, $d=100$\,nm, $\varepsilon_s/\varepsilon_{ox}=3$ and $E_s=40000$\,V/cm. They give $\ell=41.8$\,nm, $V_{dsat}=0.522$\,V and $V_{gt}/(mE_s)=208$\,nm. For each drain voltage I solve
\begin{equation}
V_d=V_s(L-\Delta L)+\ell E_s\sinh\frac{\Delta L}{\ell}
\label{solve}
\end{equation}
for $\Delta L$ and insert it in \eqref{main}.

\begin{center}
\begin{tabular}{ccccc}
$V_d$ (V) & $\Delta L$ (nm) & $E_m/E_s$ & $V_A$ from \eqref{main} (V) & $V_A$ from \eqref{lead} (V)\\
\hline
1.5 & 106 & 6.36 & 11.1 & 13.0\\
2.4 & 132 & 11.8 & 19.8 & 25.1\\
3.3 & 148 & 17.3 & 28.0 & 37.1
\end{tabular}
\end{center}

As a check on the derivative, I solve \eqref{solve} again at $0.01$\,V above and below $V_d=2.4$\,V, take the currents from \eqref{idsat}, and form the centred difference. It gives $V_A=19.8$\,V, in agreement with the table.

The linear form lies above \eqref{main} in all three rows. At $V_d=3.3$\,V it is larger by a factor of 1.33. If I keep $L-\Delta L$ in place of $L$ in \eqref{lead}, I get 27.2\,V, which is closer to \eqref{main}. In this model the shortened gradual section therefore has to be kept at that bias. It also bends the curve: over equal steps of $V_d$, the second rise of $V_A$ in the table is smaller than the first.

\subsection*{What each route assumes}

\emph{Both routes.} They share the velocity law \eqref{vel}, constant $V_{gt}$, the gradual-channel charge up to $L_c$, linearised bulk charge, a fixed depth $d$ for the lateral flux, and continuity of $V$ and $E$ at $L_c$. The bias must satisfy $V_d>V_{dsat}$ and leave $\Delta L<L$. Their agreement tests the algebra from these premises to \eqref{main}; it does not test the premises.

\emph{Route 1.} I assume that the same steady-state relations hold at neighbouring drain voltages, so that \eqref{idsat} and \eqref{dl} can be differentiated along the family. The route needs $V_s$ and $I_d$ as functions of $L_c$. Holding $V_s$ fixed would replace \eqref{dvd} by $E_m$ and lose the term $-u_s/m$.

\emph{Route 2.} I assume a perturbation small enough for first order, and a quasi-static one, so that $\delta I$ is the same at every $x$. The route needs the steady profile at one bias, the fixed source potential and the two matching conditions at the moving boundary. The length $L_c$ enters at the end, through \eqref{len}.

\emph{The linear form.} Equation \eqref{lead} further takes $\ell\to0$ at fixed bias and channel length. For finite $\ell$ I return to \eqref{main} with $\Delta L$ from \eqref{solve}.